# How the absorbed microwave power responds at a cyclotron resonance

## The question

A nitrogen plasma of electron density $n$ = 10¹⁶ m⁻³ is heated by microwaves at 2.45 GHz. The static magnetic field $B(z)$ points along $z$ and passes through electron cyclotron resonance at $z=0$, with relative gradient $\alpha=(1/B)\,dB/dz$ = 10 m⁻¹ there. The wave enters from the high-field side.

One condition is changed at a time:

1. The density is doubled.
2. The gradient $\alpha$ is doubled, with the resonance kept at $z=0$.
3. The frequency is lowered to 0.915 GHz, and $B(z)$ is scaled by the same factor.
4. The density is cut to one tenth.
5. Nitrogen is replaced by oxygen at the same $n$ and $\alpha$.
6. The wave enters from the low-field side.

Does the absorbed share of the power rise or fall, and by how much? How do changes 1 to 5 act if the wave enters from the low-field side throughout?

## Model and conventions

Fields vary as $e^{-i\omega t}$. The wave travels along $z$ and is circularly polarised in the sense in which electrons gyrate; all power shares refer to this wave. The electrons are cold, the ions are immobile, the density is uniform, and the collision frequency $\nu$ tends to zero from above. The cyclotron frequency is $\omega_c=\omega(1+\alpha z)$ with $\alpha>0$, and this linear profile is used for all $z$.

The cold-plasma permittivity for this polarisation is

$$\kappa=1-\frac{\omega_p^2}{\omega(\omega+i\nu-\omega_c)},\qquad \omega_p^2=\frac{ne^2}{\varepsilon_0 m_e}.$$

Inserting $\omega_c$ and letting $\nu\to0^+$ gives the wave equation

$$E''+k_0^2\left(1+\frac{z_0}{z-i0}\right)E=0,\qquad k_0=\frac{\omega}{c},\quad z_0=\frac{\omega_p^2}{\omega^2\alpha}.$$

The permittivity is negative between the cutoff at $z=-z_0$ and the resonance at $z=0$. This gap lies on the low-field side. With $x=k_0z$, one parameter remains:

$$\eta=k_0z_0=\frac{\omega_p^2}{\omega c\,\alpha}.$$

## Entry from the high-field side

A solution is

$$E_H(x)=e^{-ix}\int_0^\infty e^{-s}\left(\frac{s}{s+2ix}\right)^{i\eta/2}ds.$$

To verify it, call the integrand, including the factor $e^{-ix}$, $G$. Differentiation gives

$$\frac{\partial^2G}{\partial x^2}+\left(1+\frac{\eta}{x}\right)G=-\frac{\eta}{x}\,\frac{\partial}{\partial s}\left(\frac{s}{s+2ix}\,G\right).$$

The bracket on the right vanishes at $s=0$ and as $s\to\infty$, so the integral solves the equation. It is analytic for $x$ below the real axis, which is the side of the pole that $\nu\to0^+$ selects.

For $x\to\pm\infty$ the power in the integrand tends to $s^{i\eta/2}$ times a phase factor and $e^{\pm\pi\eta/4}$. Both ends therefore carry a wave towards $-x$ and none towards $+x$. The reflected share is $R_H=0$. The transmitted share is the squared ratio of the amplitudes:

$$T=\left(\frac{e^{-\pi\eta/4}}{e^{\pi\eta/4}}\right)^2=e^{-\pi\eta},\qquad A_H=1-T.$$

## Entry from the low-field side

Let $E_L$ be the solution for a wave of unit amplitude arriving from $x=-\infty$, and scale $E_H$ to unit incident amplitude. The equation has no first-derivative term, so $E_HE_L'-E_H'E_L$ is constant along the path below the pole. Its modulus is $2\sqrt{T}$ on the far left and $2\sqrt{T_L}$ on the far right. Hence $T_L=T$.

The power flux is proportional to $\mathrm{Im}(E^*E')$. Since $1/(x-i0)$ contains $i\pi\delta(x)$, this quantity drops by $\pi\eta|E(0)|^2$ across the resonance, and the drop is the absorbed power. For $x>0$ the equation is real, so the transmitted wave there is $E_H^*$ times a factor of modulus $\sqrt{T}$. Thus $|E_L(0)|^2=T\,|E_H(0)|^2$, and

$$A_L=T(1-T),\qquad R_L=1-T-A_L=(1-T)^2.$$

Because $A_L=\tfrac14-(T-\tfrac12)^2$, this absorption cannot exceed $\tfrac14$.

## Prediction by reasoning

In the starting state the gap is $z_0$ = 13.4 mm wide, $\eta$ = 0.690, and $T$ = 0.115. This is close to $\tfrac19$, which serves for estimates by hand. If a change multiplies $\eta$ by $m$, then $T$ becomes $T^m$.

**Density doubled.** The gap becomes twice as wide, so $m=2$ and $T\approx(\tfrac19)^2$. From the high-field side, absorption rises, but by no more than the roughly one ninth that was still being transmitted. From the low-field side it falls to about an eighth of its starting value, because less of the wave reaches the resonance.

**Gradient doubled.** The gap becomes half as wide, so $m=\tfrac12$ and $T\approx\tfrac13$. High-side absorption falls to about $\tfrac23$. Low-side absorption rises to about $\tfrac13\cdot\tfrac23=\tfrac29$, more than twice its starting value.

**Frequency lowered.** The gap width varies as $1/\omega^2$, but the wavenumber varies as $\omega$, so $\eta$ varies as $1/\omega$. Scaling $B(z)$ as a whole leaves $\alpha$ unchanged. Here $m$ = 2.68, which places $T$ between $(\tfrac19)^3$ and $(\tfrac19)^2$. The signs are those of a density increase.

**Density cut to one tenth.** Now $\pi\eta\approx\tfrac{1}{10}\ln 9$ = 0.220. Since $1-e^{-y}<y$ for $y>0$, high-side absorption falls below this value. For the low side, $T(1-T)$ exceeds its starting value whenever the new $T$ lies between $\tfrac19$ and $\tfrac89$. The new $T\approx 9^{-1/10}$ = 0.803 does, so low-side absorption rises.

**Oxygen for nitrogen.** No property of the gas enters $\eta$. At fixed $n$ and $\alpha$ the response is zero in this model.

**Entry side switched.** Absorption is multiplied by $T$, so it falls to about one ninth of its starting value.

## Calculation

Each row uses $\eta=\omega_p^2/(\omega c\,\alpha)$ with the changed condition inserted.

| Condition | $\eta$ | $T$ | $A_H$, high-field entry | $A_L$, low-field entry |
|---|---|---|---|---|
| Starting state | 0.690 | 0.115 | 0.885 | 0.101 |
| Density doubled | 1.38 | 0.0131 | 0.987 | 0.0130 |
| Gradient doubled | 0.345 | 0.338 | 0.662 | 0.224 |
| Frequency lowered | 1.85 | 0.00302 | 0.997 | 0.00302 |
| Density cut to one tenth | 0.0690 | 0.805 | 0.195 | 0.157 |
| Oxygen for nitrogen | 0.690 | 0.115 | 0.885 | 0.101 |

Switching the entry side in the starting state lowers the absorbed share from 0.885 to 0.101. The reflected share rises from zero to 0.784, while the transmitted share stays at 0.115.

## Where the sign turns

High-side absorption increases with density throughout, because $T$ decreases with $\eta$. Low-side absorption has its maximum at $T=\tfrac12$, that is, at $\pi\eta=\ln2$. With the starting frequency and gradient, this corresponds to

$$n^*=\frac{\ln 2}{\pi}\,\frac{\varepsilon_0m_e\,\omega c\,\alpha}{e^2},$$

or 3.20 × 10¹⁵ m⁻³. The starting density lies above $n^*$, so a small density increase lowers low-side absorption. The cut to one tenth crosses $n^*$: absorption first climbs to $\tfrac14$ and then declines to the value in the table, which still exceeds the starting value.